The dipole approximation in the Keldysh–Faisal–Reiss rate for circular polarisation

The Keldysh–Faisal–Reiss (KFR) rate describes the detachment of a bound electron by a strong monochromatic field. For circular polarisation, in velocity gauge and atomic units, it reads

w = 2π Σ_n ∫ d³p δ(p²/2 + Ip + Up − nω) (p²/2 + Ip)² |φ(p)|² J_n²(pF sinθ/ω²).   (1)

Here Ip is the binding energy, φ(p) the bound state in momentum space, ω the angular frequency and F the constant magnitude of the rotating electric field. The ponderomotive energy is Up = F²/(2ω²), θ is the angle between p and the beam axis, and J_n is the Bessel function. The term with index n, called channel n, describes the absorption of n photons.

Equation (1) rests on the dipole approximation, which gives the vector potential the same value at every point in space. This page drops that assumption, derives the correction of first order in 1/c, and evaluates it for a model of F⁻ at a wavelength of 1.5 μm and an intensity of 3 × 10¹³ W/cm². In the model the total rate has no first-order correction, while the electrons acquire a mean momentum along the beam equal to 1.8% of their momentum spread in that direction.

1. Conventions and premises

We use atomic units, in which the electron has charge −1 and the speed of light is c = 137.04. The electric field is −∂A/∂t, so the kinetic momentum is the canonical momentum plus A. The light travels along +z with wave number k = ω/c, and its vector potential is

A(η) = A₀ (cos ωη, sin ωη, 0),   η = t − z/c,   A₀ = F/ω.   (2)

Thus Up = A₀²/2, and in SI units the intensity is ε₀cF². A momentum p has the component p_z = p cosθ along the beam, the component p_⊥ = p sinθ in the polarisation plane, and the azimuth χ. We write E = p²/2 and κ = √(2Ip). Plane waves carry the factor (2π)^(−3/2), so that ∫ d³p |φ(p)|² = 1.

The results hold under four premises.

(a) One spinless, nonrelativistic electron is bound by a short-range potential V. The core that produces V is infinitely heavy and sits at the origin.

(b) The pulse is a plane wave with no transverse profile. It has a flat top, many periods long, on which (2) holds, and detachment is counted during this flat top.

(c) The strong-field approximation is made: where V acts on the full wave function Ψ, we replace Ψ by the undepleted field-free bound state φ₀(r) exp(iIp t).

(d) Quantities are expanded in 1/c at fixed F, ω and Ip, and terms of order 1/c² are dropped.

2. Where the dipole approximation enters

With p̂ = −i∇ the Hamiltonian on the flat top is

H = (p̂ + A)²/2 + V = p̂²/2 + A(η)·p̂ + Up + V.   (3)

The order of A and p̂ does not matter, because A has no z component and does not depend on the transverse coordinates. The term A²/2 equals the constant Up because the polarisation is circular.

Let ψ_p be a Volkov state, that is, a solution of the Schrödinger equation for (3) with V removed, labelled by a momentum p. The amplitude a_p = ⟨ψ_p|Ψ⟩ then obeys i da_p/dt = ⟨ψ_p|V|Ψ⟩, since all other terms of H cancel between the two Schrödinger equations. Premise (c) turns this into

i da_p/dt = ⟨ψ_p|V|φ₀⟩ exp(iIp t).   (4)

The dipole approximation replaces η by t. This removes the magnetic field ∇ × A and makes the free motion conserve all three components of the canonical momentum. The derivation of (1) uses it at three steps: in the phase of the Volkov state, in the spatial integral in (4), and in reading p as the momentum that the electron has after the pulse. Sections 3, 4 and 5 repeat these steps with η kept.

3. The Volkov state to first order in 1/c

Try the form

ψ_p = (2π)^(−3/2) exp[i p·r − i(E + Up)t] f(η).

Acting on f, the operator i∂/∂t gives i f′ and the operator −i∂/∂z gives (i/c) f′, where the prime means d/dη. The Schrödinger equation without V therefore becomes

i (1 − p_z/c) f′ = (A·p) f − f″/(2c²).   (5)

The last term is dropped under premise (d). Since A·p = A₀ p_⊥ cos(ωη − χ), the remaining equation integrates to

f = exp[−i x sin(ωη − χ)],   x = A₀ p_⊥ / [ω (1 − p_z/c)].   (6)

This is the first change. The dipole argument pF sinθ/ω² is divided by the Doppler factor 1 − p_z/c: an electron that drifts along with the wave meets it at the lower frequency ω(1 − p_z/c), and its phase is modulated more deeply.

The z derivative of the phase of ψ_p is p_z + kx cos(ωη − χ), so the label p_z is the cycle-averaged momentum along the beam inside the field. Two states with the same transverse momentum can overlap when their p_z differ by a multiple of k. Their values of x then differ at order 1/c², so the states are orthonormal through first order.

The Jacobi–Anger expansion, exp(−ix sin a) = Σ_n (−1)ⁿ J_n(x) exp(ina), resolves the state into plane waves:

ψ_p = (2π)^(−3/2) Σ_n (−1)ⁿ J_n(x) exp(−inχ) exp[i q_n·r − i(E + Up − nω)t],   (7)

q_n = p − nk ẑ.

This is the second change. The component whose energy is lowered by nω also has its momentum lowered by nω/c along the beam.

4. The rate

Insert (7) into (4). The spatial integral picks out the Fourier transform of Vφ₀ at q_n, and by the field-free Schrödinger equation this transform is −(q_n²/2 + Ip) φ(q_n). The time dependence of term n is exp(iΔt), with Δ = E + Ip + Up − nω.

Over a long flat top of duration T, the squared modulus of the time integral of this factor tends to 2πT δ(Δ). Terms with different n belong to different energies and do not interfere. Dividing by T and integrating over p gives

w = 2π Σ_n ∫ d³p δ(p²/2 + Ip + Up − nω) (q_n²/2 + Ip)² |φ(q_n)|² J_n²(x),   (8)

with x from (6). For c → ∞ we have q_n → p and x → pF sinθ/ω², and (8) reduces to (1). The delta function is the same in both formulas. Channel n is open when nω > Ip + Up, and it has

E_n = nω − Ip − Up,   p_n = √(2E_n).

Suppose that |φ(p)|² is even in p_z. Then the integrand of (1) is even in p_z. The first-order term from x is p_z/c times an even function, and the first-order term from q_n is −nk times the p_z derivative of an even function. Both are odd and integrate to zero. For such a state the rate of each channel, and hence the total rate, has no correction of order 1/c. The first correction changes the direction in which the electrons leave.

5. Leaving the pulse

The third change concerns the end of the pulse. For V = 0 and any envelope, H depends on z and t through η, so that ∂H/∂t + c ∂H/∂z = 0. The quantity H − c p̂_z is therefore conserved, and so are the transverse components of the canonical momentum. Each plane wave in (7) has the same value of energy minus c times z momentum, namely E + Up − c p_z.

Let P be the momentum after the pulse has passed. The conservation laws give P_⊥ = p_⊥ and

P_z²/2 − cP_z = p_z²/2 + Up − c p_z.

The root that stays finite for c → ∞ is P_z = c − √[(c − p_z)² + 2Up]. To first order,

P_z = p_z − Up/c.   (9)

The falling edge of the pulse thus takes the momentum Up/c from each electron. Channel n, a sphere of radius p_n about the origin in terms of p, becomes a sphere of the same radius centred at P_z = −Up/c. The side on which the electrons end up depends on how (8) distributes them over this sphere.

6. The correction for a zero-range state

We now take the s state of a zero-range potential,

φ₀(r) = √(κ/2π) exp(−κr)/r,   φ(p) = √κ / [π (p² + κ²)].   (10)

For this state (q²/2 + Ip)² |φ(q)|² = κ/(4π²) at every q, so the shift from p to q_n drops out of (8). Put u = cosθ and β_n = p_n/c. The delta function and the azimuthal integral together give a factor 2πp_n, and the rate of channel n is

w_n = κ p_n ∫ du J_n²( x_n √(1 − u²) / (1 − β_n u) ),   x_n = p_n A₀/ω.   (11)

Integrals over u run from −1 to 1 unless other limits are shown.

The ridge. The definitions of E_n, Up and κ give

nω − p_n A₀ = [(p_n − A₀)² + κ²]/2 > 0,

so x_n < n. The function J_n rises monotonically between 0 and n, and emission is therefore strongest where its argument is largest. In the dipole approximation this happens at u = 0, in the polarisation plane.

With the Doppler factor, the derivative of √(1 − u²)/(1 − β_n u) is proportional to β_n − u. The maximum moves to u = β_n, while its height changes at second order. The ring of strongest emission, which we call the ridge, lies at p_z = p_n²/c = 2E_n/c inside the field. After the pulse, by (9), it lies at

P_z(ridge) = (2E_n − Up)/c.   (12)

Channels with E_n > Up/2 have their ridge displaced along the beam, and channels with E_n < Up/2 have it displaced against the beam.

The change of the distribution. Write G_n(u) = J_n²(x_n √(1 − u²)) for the dipole distribution, and let s stand for its Bessel argument. The Doppler factor changes s by β_n u s to first order. On the other hand, ds/du = −us/(1 − u²). Eliminating the derivative of J_n² between these two relations gives the first-order change

δG_n(u) = −β_n (1 − u²) dG_n/du.   (13)

This function is odd in u, as section 4 requires.

The mean momentum. Multiply (13) by u and integrate by parts. The boundary terms vanish with 1 − u², which leaves

∫ u δG_n du = β_n ∫ (1 − 3u²) G_n du.

Let ⟨u²⟩_n be the mean of u² with weight G_n. The mean of p_z in channel n is then p_n β_n (1 − 3⟨u²⟩_n), and after the pulse

⟨P_z⟩_n = [2E_n (1 − 3⟨u²⟩_n) − Up]/c.   (14)

The channel mean lies behind the ridge by 6E_n⟨u²⟩_n/c. Averaging over the channels with weights w_n/w gives the main result,

⟨P_z⟩ = (2⟨E⟩ − 3σ² − Up)/c.   (15)

Here ⟨E⟩ is the mean kinetic energy and σ² the mean of p_z², both taken over the dipole distribution (1). The first correction can thus be computed from two moments of the uncorrected spectrum. No condition on the ratio Up/Ip has been used.

The forward–backward asymmetry. By (9), an electron ends with P_z > 0 if u > u₀, where u₀ = Up/(c p_n). We take u₀ ≪ 1 in each open channel. Moving the lower limit of the forward integral from 0 to u₀ removes u₀G_n(0) from it. Integrating (13) by parts from 0 to 1 adds β_n G_n(0) − 2β_n ∫₀¹ u G_n du. The backward integral changes by the opposite amounts. With w₊ and w₋ the rates into the two half spaces, the asymmetry D = (w₊ − w₋)/w is

D = [2κ/(cw)] Σ_n [ (p_n² − Up) G_n(0) − 2p_n² ∫₀¹ u G_n du ].   (16)

7. Closed forms for Up ≫ Ip

For x < n, Debye's asymptotic form of the Bessel function is J_n²(x) ≈ exp(−2S)/(2πnτ), with

S = n (artanh τ − τ),   τ = √(1 − x²/n²).   (17)

It requires nτ³ ≫ 1. In this section we add that premise, treat n as continuous, and locate the peak from the exponent alone. The partial derivatives of S are ∂S/∂n = artanh τ and ∂S/∂x = −nτ/x.

In the polarisation plane of the dipole problem, x = pA₀/ω and nω = E + Up + Ip. Hence dn/dp = p/ω and dx/dp = x/p, and the condition dS/dp = 0 becomes

2E artanh τ = (E + Up + Ip) τ,   (18)

τ² = [(E − Up)² + 2Ip(E + Up) + Ip²] / (E + Up + Ip)².

Call its root E*. For Ip/Up → 0 the value of τ, and with it S/n, vanishes at E = Up, so the spectrum peaks near the energy Up in the polarisation plane. When E − Up is of order Ip, the leading term of τ² is Ip/Up. Using τ/artanh τ ≈ 1 − τ²/3 in (18) gives 2E = E + Up + Ip − 2Ip/3 to first order in Ip, that is,

E* ≈ Up + Ip/3.   (19)

Inserting this into (12) gives the position of the ridge at the peak of the spectrum:

P_z(ridge) ≈ (Up + 2Ip/3)/c = (E* + Ip/3)/c.   (20)

Momentum conservation fixes the share of the core. The n absorbed photons bring nω/c = (E + Up + Ip)/c, and the amount Up/c returns to the field according to (9). Electron and core are left with (E + Ip)/c between them. At the peak the electron has (E* + Ip/3)/c, so the core has 2Ip/(3c).

The width along the beam follows from the same exponent. At fixed n and small u the dipole argument is x_n(1 − u²/2), so S grows by nτu²/2 and G_n is proportional to exp(−nτu²). This Gaussian has σ² = p²/(2nτ). At the peak p ≈ A₀ and nτ ≈ κA₀/ω, which gives σ² ≈ F/(2κ). The displacement in units of the width is then, to leading order in Ip/Up,

P_z(ridge)/σ ≈ (Up/c) √(2κ/F) = √(2κ) F^(3/2) / (2cω²).   (21)

In this limit the displacement relative to the width grows as the 3/4 power of the intensity and as the square of the wavelength.

8. Size of the correction for a model of F⁻

We represent the ion by the zero-range s state (10) with an assumed binding energy Ip = 3.4 eV. The s symmetry and the zero range are assumptions too, and the numbers below belong to this model and not to the real ion.

At 1.5 μm and 3 × 10¹³ W/cm² the photon energy is 0.827 eV and the field is F = 0.0207 a.u. Further, κ = 0.500 a.u., Up = 6.30 eV and Up/Ip = 1.85. The lowest open channel is n = 12. It has the largest value of u₀, which is 0.013.

The dipole spectrum. The sums below run from the lowest channel to n = 50, a channel that carries a fraction 6.2 × 10⁻⁹ of the rate. They use the Bessel functions themselves and do not depend on the premises of section 7. Equation (11) with β_n = 0 gives

w = 1.44 × 10¹³ s⁻¹,
⟨E⟩ = 8.39 eV,
σ = 0.136 a.u.

The rate times the optical period is 0.072. The term 3σ² in (15) corresponds to an energy of 1.51 eV.

The correction by channel. The table lists five channels, with the ridge from (12) and the mean from (14). Momenta are multiplied by c and quoted as energies.

n  |  E_n (eV)  |  w_n/w (%)  |  cP_z(ridge) (eV)  |  c⟨P_z⟩_n (eV)
14  |  1.87  |  0.07  |  -2.56  |  -2.99
17  |  4.35  |  4.86  |  2.40  |  1.46
21  |  7.66  |  12.07  |  9.01  |  7.54
25  |  10.96  |  6.35  |  15.62  |  13.79
30  |  15.09  |  0.99  |  23.89  |  21.79

Channel 14 lies below Up/2, and its electrons move against the beam on average. The other four channels are displaced along the beam.

The correction for the whole spectrum. Equation (15) gives

c⟨P_z⟩ = 8.96 eV,   ⟨P_z⟩ = 0.00240 a.u.,

which is a mean velocity of 5260 m/s along the beam. Integrating (11) numerically with the Doppler factor left unexpanded, and then applying (9), gives ⟨P_z⟩ = 0.00240 a.u. The mean momentum of the core, multiplied by c, is ⟨E⟩ + Ip − c⟨P_z⟩ = 2.82 eV.

The closed forms. The root of (18) is E* = 7.39 eV, where nτ³ = 4.5, and (19) gives 7.44 eV. Equation (20) puts the ridge at cP_z = 8.57 eV, and the width √(F/(2κ)) is 0.144 a.u.

The term dropped from (5). By (6), |f″| is at most ω²x(x + 1), while the retained first-order term (p_z/c) f′ has the amplitude |p_z|ωx/c. The dropped term is therefore at most ω(x + 1)/(2c|p_z|) times that amplitude. At the energy E* and for p_z = σ this bound is 0.014.

The size relative to the dipole result. The phase of the light wave changes by k/κ = 4.4 × 10⁻⁴ across the decay length 1/κ of the bound state. The displacement of the spectrum in units of its width is ⟨P_z⟩/σ = 0.018, larger than k/κ by a factor of 40. Equation (16) gives an asymmetry D = 1.4%. To first order in 1/c the model therefore detaches at the rate (1), but it sends 50.7% of its electrons into the forward half space, where the dipole approximation sends one half.